# Counting Variance of a Poisson-Driven Detector with Nonparalyzable Dead Time: test program

```python
# Result under test: a detector with fixed nonparalyzable dead time d, fed by
# Poisson events of rate r, records N(T) counts in a window T with
#     Var N(T) = r*T/(1+r*d)**3 + constant + exponentially small remainder.
# Symbols: a = r*d; "live" start = detector ready at time zero;
# "stationary" start = window opened at random on a long-running detector.
import numpy as np
from scipy.special import gammainc, gammaincc, lambertw
from scipy.constants import h, c as light_speed

rng = np.random.default_rng(12345)


def live_moments(rate, dead, window):
    """Mean and variance from exact tail probabilities, centred for accuracy."""
    n = np.arange(1, int(np.floor(window / dead)) + 2)
    x = rate * np.clip(window - (n - 1) * dead, 0, None)
    centre = int(round(rate * window / (1 + rate * dead)))
    up = n > centre
    low = ~up
    tail = gammainc(n[up], x[up])
    head = gammaincc(n[low], x[low])
    shift = tail.sum() - head.sum()
    square = ((2 * (n[up] - centre) - 1) * tail).sum()
    square += ((2 * (centre - n[low]) + 1) * head).sum()
    return centre + shift, square - shift**2


gl_x, gl_w = np.polynomial.legendre.leggauss(30)
unit_x, unit_w = (gl_x + 1) / 2, gl_w / 2


def stationary_moments(rate, dead, window):
    """Average over the residual dead time; window is a multiple of dead."""
    p_dead = rate * dead / (1 + rate * dead)
    delays = np.append(0.0, dead * unit_x)
    weights = np.append(1 - p_dead, p_dead * unit_w)
    mv = np.array([live_moments(rate, dead, window - u) for u in delays])
    mean = weights @ mv[:, 0]
    return mean, weights @ (mv[:, 1] + (mv[:, 0] - mean)**2)


def growth(rate, dead):
    return rate / (1 + rate * dead)**3


def live_constant(a):
    return a**2 * (18 + 4 * a + a**2) / (12 * (1 + a)**4)


def stationary_constant(a):
    return a**2 * (6 + 4 * a + a**2) / (6 * (1 + a)**4)


def simulate_counts(rate, dead, window, trials):
    """Thin raw Poisson arrivals by the dead-time rule itself."""
    time = np.zeros(trials)
    free_at = np.zeros(trials)
    counts = np.zeros(trials)
    while True:
        time += rng.exponential(1 / rate, trials)
        if time.min() > window:
            return counts
        hit = (time <= window) & (time >= free_at)
        counts += hit
        free_at = np.where(hit, time + dead, free_at)


# Slopes, constants and means from exact sums, for weak to strong saturation
for a in (0.1, 0.5, 1.0, 3.0):
    m1, v1 = live_moments(a, 1.0, 60.0)
    m2, v2 = live_moments(a, 1.0, 90.0)
    assert abs((v2 - v1) / 30 / growth(a, 1.0) - 1) < 1e-7
    assert abs(v1 - 60 * growth(a, 1.0) - live_constant(a)) < 1e-7
    ms, vs = stationary_moments(a, 1.0, 60.0)
    assert abs(vs - 60 * growth(a, 1.0) - stationary_constant(a)) < 1e-7
    short_mean, _ = stationary_moments(a, 1.0, 3.0)
    assert abs(short_mean - 3 * a / (1 + a)) < 1e-10

# General renewal law variance/mean**3, tried on gamma intervals of shape 3
n_all = np.arange(1, 401)


def gamma_count_variance(window):
    tail = gammainc(3 * n_all, window)
    return ((2 * n_all - 1) * tail).sum() - tail.sum()**2


gamma_slope = (gamma_count_variance(300.0) - gamma_count_variance(200.0)) / 100
assert abs(gamma_slope - 3.0 / 3.0**3) < 1e-8

# Laplace transforms of the first two factorial moments, by quadrature
a_test, s_test = 0.7, 0.9
transform = np.zeros(2)
for k in range(60):
    for u, w in zip(unit_x, unit_w):
        m, v = live_moments(a_test, 1.0, k + u)
        transform += w * np.exp(-s_test * (k + u)) * np.array([m, v + m*m - m])
D = s_test + a_test - a_test * np.exp(-s_test)
assert abs(transform[0] / (a_test / (s_test * D)) - 1) < 1e-9
second = 2 * a_test**2 * np.exp(-s_test) / (s_test * D**2)
assert abs(transform[1] / second - 1) < 1e-9

# The remainder of the mean is the sum over the poles left of the origin
w_k = np.array([lambertw(a_test * np.exp(a_test), k) for k in range(1, 201)])
poles = w_k - a_test
assert np.all(poles.real < 0)
pole_sum = 2 * np.sum(a_test * np.exp(3 * poles) / (poles * (1 + w_k))).real
exact_mean, _ = live_moments(a_test, 1.0, 3.0)
line = 3 * a_test / (1 + a_test) + a_test**2 / (2 * (1 + a_test)**2)
assert abs(exact_mean - line - pole_sum) < 1e-9

# Variance of the dead-time-corrected rate, from the exact distribution within
# 12 standard deviations of the mean count (the estimate diverges at n = T/d)
a_est, window_est = 0.5, 4000.0
n = np.arange(1, 4001)
tail = gammainc(n, a_est * (window_est - (n - 1)))
pmf, n = tail[:-1] - tail[1:], n[:-1]
m_est, v_est = live_moments(a_est, 1.0, window_est)
keep = abs(n - m_est) < 12 * np.sqrt(v_est)
pmf, n = pmf[keep], n[keep]
estimate = (n / window_est) / (1 - n / window_est)
est_mean = pmf @ estimate
est_var = pmf @ (estimate - est_mean)**2
# finite-window corrections are of order one over the number of counts
assert abs(est_var / (a_est * (1 + a_est) / window_est) - 1) < 0.01

# Worked example: rough typical values for an actively quenched Si diode
wavelength, power, efficiency = 650e-9, 5e-12, 0.60
dark_rate, dead, window = 250.0, 50e-9, 1e-3
photon_rate = power * wavelength / (h * light_speed)
rate = efficiency * photon_rate + dark_rate
a = rate * dead
mean_law = rate * window / (1 + a)
var_law = growth(rate, dead) * window
mean_exact, var_exact = stationary_moments(rate, dead, window)
assert abs(mean_exact / mean_law - 1) < 1e-9
assert abs(var_exact - var_law - stationary_constant(a)) < 1e-3
decay_time = dead / abs((lambertw(a * np.exp(a), 1) - a).real)

# Direct simulation for the example's detector in a short window, live start
sim_window, trials = 5e-6, 200000
counts = simulate_counts(rate, dead, sim_window, trials)
sim_mean, sim_var = counts.mean(), counts.var(ddof=1)
m_sim, v_sim = live_moments(rate, dead, sim_window)
v_asym = growth(rate, dead) * sim_window + live_constant(a)
var_error = v_sim * np.sqrt(2 / trials)
assert abs(sim_mean - m_sim) < 5 * np.sqrt(v_sim / trials)
assert abs(sim_var - v_sim) < 5 * var_error
assert abs(sim_var - v_asym) < 5 * var_error

# Neglected effects: waits after the dead time, measured in units of 1/rate
edges = np.linspace(0, 45, 2001)
grid = (edges[:-1, None] + np.diff(edges)[:, None] * unit_x).ravel()
grid_w = (np.diff(edges)[:, None] * unit_w).ravel()


def wait_moments(survival):
    first = grid_w @ survival
    return first, 2 * grid_w @ (grid * survival) - first**2


def recovery_survival(tau):
    return np.exp(-grid + tau * (1 - np.exp(-grid / tau)))


def afterpulse_survival(p, tau):
    return np.exp(-grid - p * (1 - np.exp(-grid / tau)))


# Both survival laws checked by sampling with exaggerated parameters
size = 400000
wait = np.zeros(size)
active = np.arange(size)
while active.size:
    wait[active] += rng.exponential(1.0, active.size)
    accepted = rng.random(active.size) < 1 - np.exp(-wait[active] / 0.5)
    active = active[~accepted]
released = rng.poisson(0.5, size)
delay = np.full(size, np.inf)
some = released > 0
delay[some] = rng.exponential(0.5, some.sum()) / released[some]
after_wait = np.minimum(rng.exponential(1.0, size), delay)
for sample, survival in ((wait, recovery_survival(0.5)),
                         (after_wait, afterpulse_survival(0.5, 0.5))):
    m, v = wait_moments(survival)
    squares = (sample - sample.mean())**2
    assert abs(sample.mean() - m) < 5 * sample.std() / np.sqrt(size)
    assert abs(squares.mean() - v) < 5 * squares.std() / np.sqrt(size)


def relative_change(wait_mean, wait_var):
    return wait_var * ((1 + a) / (a + wait_mean))**3 - 1


recovery_time, trap_time, p_after = 2e-9, 50e-9, 0.01
jitter, drift = 1e-9, 1e-3
rec_m, rec_v = wait_moments(recovery_survival(rate * recovery_time))
aft_m, aft_v = wait_moments(afterpulse_survival(p_after, rate * trap_time))
rec_change = relative_change(rec_m, rec_v)
aft_change = relative_change(aft_m, aft_v)
jit_change = relative_change(1.0, 1 + (rate * jitter)**2)
effective_dead = dead + (rec_m - 1) / rate
rec_residual = rec_v - 1

# Slow power drift: constant in one window, varying between windows
drift_var = (rate * window * drift / (1 + a)**2)**2
hx, hw = np.polynomial.hermite.hermgauss(20)
hw = hw / hw.sum()
drifted = rate * (1 + drift * np.sqrt(2) * hx)
drifted_mean = drifted * window / (1 + drifted * dead)
spread = hw @ (drifted_mean - hw @ drifted_mean)**2
assert abs(spread / drift_var - 1) < 1e-4
crossing = (1 + a) / (rate * drift**2)
cross_mean = drifted * crossing / (1 + drifted * dead)
cross_spread = hw @ (cross_mean - hw @ cross_mean)**2
assert abs(cross_spread / (growth(rate, dead) * crossing) - 1) < 1e-4

print(f"wavelength: {wavelength*1e9:.0f} nm")
print(f"optical power: {power*1e12:.1f} pW")
print(f"detection efficiency: {100*efficiency:.0f} %")
print(f"dark event rate: {dark_rate:.0f} 1/s")
print(f"dead time d: {dead*1e9:.0f} ns")
print(f"window T: {window*1e3:.1f} ms")
print(f"photon rate: {photon_rate/1e6:.4f} million/s")
print(f"event rate r: {rate/1e6:.4f} million/s")
print(f"a = r d: {a:.5f} (dimensionless)")
print(f"mean interval between counts: {(1+a)/rate*1e9:.2f} ns")
print(f"standard deviation of interval: {1e9/rate:.2f} ns")
print(f"recorded rate: {rate/(1+a)/1e6:.4f} million/s")
print(f"events r T: {rate*window:.1f} (dimensionless)")
print(f"mean recorded counts: {mean_law:.1f} counts")
print(f"variance, linear law: {var_law:.2f} counts^2")
print(f"variance, exact stationary: {var_exact:.2f} counts^2")
print(f"standard deviation of counts: {np.sqrt(var_law):.2f} counts")
print(f"Poisson guess sqrt(mean): {np.sqrt(mean_law):.2f} counts")
print(f"variance/mean: {var_law/mean_law:.4f} (dimensionless)")
print(f"constant, live start: {live_constant(a):.5f} counts^2")
print(f"constant, stationary: {stationary_constant(a):.5f} counts^2")
print(f"slowest pole decay time: {decay_time*1e9:.2f} ns")
for multiple in (1, 2, 5, 20):
    t = multiple * dead
    _, v = stationary_moments(rate, dead, t)
    print(f"T={t*1e9:.0f} ns: exact stationary variance {v:.5f}, "
          f"linear law {growth(rate, dead)*t:.5f} counts^2")
print(f"simulation window: {sim_window*1e6:.1f} us, trials: {trials}")
print(f"simulated mean: {sim_mean:.4f}, exact live: {m_sim:.4f} counts")
print(f"simulated variance: {sim_var:.4f}, exact live: {v_sim:.4f} counts^2")
print(f"standard error of simulated variance: {var_error:.4f} counts^2")
rel_error = np.sqrt((1 + a) / (rate * window))
print(f"relative error of corrected rate: {100*rel_error:.3f} %")
print(f"same with Poisson guess: {100*rel_error*(1+a):.3f} %")
print(f"recovery time input: {recovery_time*1e9:.1f} ns")
print(f"variance change from recovery: {100*rec_change:.3f} %")
print(f"effective dead time with recovery: {effective_dead*1e9:.3f} ns")
print(f"change left after using it: {100*rec_residual:.4f} %")
print(f"afterpulse releases per count input: {p_after:.3f} (dimensionless)")
print(f"trap lifetime input: {trap_time*1e9:.0f} ns")
print(f"variance change from afterpulsing, carriers of latest avalanche only: {100*aft_change:.3f} %")
print(f"dead-time jitter input: {jitter*1e9:.1f} ns")
print(f"variance change from jitter: {100*jit_change:.4f} %")
print(f"slow relative power drift input: {100*drift:.2f} %")
print(f"variance added by drift: {drift_var:.2f} counts^2")
print(f"drift variance / renewal variance: {100*drift_var/var_law:.3f} %")
print(f"window where the two are equal: {crossing*1e3:.1f} ms")
print("verified")
```

It prints:

```
wavelength: 650 nm
optical power: 5.0 pW
detection efficiency: 60 %
dark event rate: 250 1/s
dead time d: 50 ns
window T: 1.0 ms
photon rate: 16.3609 million/s
event rate r: 9.8168 million/s
a = r d: 0.49084 (dimensionless)
mean interval between counts: 151.87 ns
standard deviation of interval: 101.87 ns
recorded rate: 6.5847 million/s
events r T: 9816.8 (dimensionless)
mean recorded counts: 6584.7 counts
variance, linear law: 2962.63 counts^2
variance, exact stationary: 2962.69 counts^2
standard deviation of counts: 54.43 counts
Poisson guess sqrt(mean): 81.15 counts
variance/mean: 0.4499 (dimensionless)
constant, live start: 0.08211 counts^2
constant, stationary: 0.06669 counts^2
slowest pole decay time: 22.19 ns
T=50 ns: exact stationary variance 0.22084, linear law 0.14813 counts^2
T=100 ns: exact stationary variance 0.36300, linear law 0.29626 counts^2
T=250 ns: exact stationary variance 0.80734, linear law 0.74066 counts^2
T=1000 ns: exact stationary variance 3.02931, linear law 2.96263 counts^2
simulation window: 5.0 us, trials: 200000
simulated mean: 32.9746, exact live: 32.9779 counts
simulated variance: 14.9304, exact live: 14.8952 counts^2
standard error of simulated variance: 0.0471 counts^2
relative error of corrected rate: 1.232 %
same with Poisson guess: 1.837 %
recovery time input: 2.0 ns
variance change from recovery: -3.777 %
effective dead time with recovery: 51.981 ns
change left after using it: 0.0374 %
afterpulse releases per count input: 0.010 (dimensionless)
trap lifetime input: 50 ns
variance change from afterpulsing, carriers of latest avalanche only: 0.907 %
dead-time jitter input: 1.0 ns
variance change from jitter: 0.0096 %
slow relative power drift input: 0.10 %
variance added by drift: 19.51 counts^2
drift variance / renewal variance: 0.658 %
window where the two are equal: 151.9 ms
verified
```
